# Why the half-exchanged surface centre peaks at one half: test program

```python
"""Result under test: a surface metal centre loses two equivalent ligands
independently and irreversibly.  The population P1 of singly exchanged centres
has maximum exactly 1/2, reached when the ligand survival probability s is 1/2.
Symbols: k = exchange rate per ligand, tau = k*t, s = exp(-tau),
P0, P1, P2 = probabilities of zero, one, two exchanged ligands.
Example: water step of hafnium oxide atomic layer deposition, rough inputs.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar


def populations(tau, first=(1.0, 1.0), second=(1.0, 1.0), joint=0.0, back=0.0):
    """Master equation over arrangements LL, XL, LX, XX; rates in units of k.
    first: loss of ligand a or b from LL; second: loss of a or b when it is
    the last one left; joint: both at once; back: return of one ligand."""
    rate = np.zeros((4, 4))              # rate[final, initial]
    rate[1, 0], rate[2, 0] = first
    rate[3, 2], rate[3, 1] = second
    rate[3, 0] = joint
    rate[0, 1] = rate[0, 2] = rate[1, 3] = rate[2, 3] = back
    rate -= np.diag(rate.sum(axis=0))
    p = expm(rate * tau)[:, 0]
    return np.array([p[0], p[1] + p[2], p[3]])


def find_peak(function):
    found = minimize_scalar(lambda x: -function(x), bounds=(0.01, 6.0),
                            method="bounded", options={"xatol": 1e-10})
    return found.x, -found.fun


# Basic populations and the maximum
for tau in (0.1, 0.5, 1.3, 4.0, 7.0):
    s = np.exp(-tau)
    assert np.allclose(populations(tau), [s**2, 2*s*(1-s), (1-s)**2], atol=1e-12)
    assert abs(populations(tau)[1] - (0.5 - 2*(s-0.5)**2)) < 1e-12
tau_peak, height = find_peak(lambda x: populations(x)[1])
assert abs(height - 0.5) < 1e-10
assert abs(tau_peak - np.log(2)) < 1e-6
peak_populations = populations(tau_peak)
assert np.allclose(peak_populations, [0.25, 0.5, 0.25], atol=1e-6)

# The slip of giving both successive steps the same rate
slip_height = find_peak(lambda x: populations(x, first=(0.5, 0.5))[1])[1]
assert abs(slip_height - np.exp(-1)) < 1e-10

# Example inputs and molecular flux
pressure_torr, temperature = 0.1, 523.0
mass_u, ligand_area_nm2, reaction_probability = 18.015, 0.2, 1e-3
pulse_ms, rise_ms = 100.0, 5.0
pressure = pressure_torr * const.torr
mass = mass_u * const.atomic_mass
thermal_energy = const.k * temperature
flux = pressure / np.sqrt(2*np.pi*mass*thermal_energy)
speed_scale = np.sqrt(thermal_energy / mass)
mean_inward = quad(lambda u: u*np.exp(-u*u/2)/np.sqrt(2*np.pi), 0, 12)[0]
flux_direct = pressure/thermal_energy * speed_scale * mean_inward
assert abs(flux_direct/flux - 1) < 1e-9
flux_nm2_ms = flux * 1e-18 * 1e-3
hits_per_ms = flux_nm2_ms * ligand_area_nm2
k = hits_per_ms * reaction_probability       # per ms
t_peak = np.log(2) / k

# Time window in which at least 45 percent of centres are intermediate
level = 0.45
half_width = np.sqrt((0.5-level)/2)
t_open, t_close = -np.log(0.5+half_width)/k, -np.log(0.5-half_width)/k
for t in (t_open, t_close):
    assert abs(populations(k*t)[1] - level) < 1e-12
assert populations(k*t_open*0.99)[1] < level < populations(k*t_open*1.01)[1]
left_after_pulse = populations(k*pulse_ms)[1]

# Gradual pressure rise: rate k*(1-exp(-t/rise))
def ramp_equations(t, p):
    kt = k * (1-np.exp(-t/rise_ms))
    return [-2*kt*p[0], 2*kt*p[0]-kt*p[1]]


def stationary(t, p):
    return p[1] - 2*p[0]


ramp = solve_ivp(ramp_equations, (0, 10*t_peak), [1.0, 0.0], method="DOP853",
                 rtol=1e-11, atol=1e-13, events=stationary, max_step=t_peak/10)
assert len(ramp.t_events[0]) == 1
t_ramp, ramp_height = ramp.t_events[0][0], ramp.y_events[0][0][1]
t_ramp_formula = brentq(lambda t: k*(t-rise_ms*(1-np.exp(-t/rise_ms)))
                        - np.log(2), 1e-6, 10*t_peak)
assert abs(ramp_height - 0.5) < 1e-7
assert abs(ramp_height - ramp.y[1].max()) < 0.01
assert ramp.y[1].max() < 0.5 + 1e-8
assert abs(t_ramp/t_ramp_formula - 1) < 1e-6

# Second exchange slower or faster than the first
shift_ev = 0.05
thermal_ev = thermal_energy / const.e
coupled = []
for shift in (shift_ev, -shift_ev):
    kappa = np.exp(-shift/thermal_ev)
    x, h = find_peak(lambda y: populations(y, second=(kappa, kappa))[1])
    assert abs(h - (2/kappa)**(kappa/(kappa-2))) < 1e-10
    assert abs(x - np.log(kappa/2)/(kappa-2)) < 1e-6
    coupled.append((shift, kappa, h, x/k))

# Unequal ligands, still independent
ratio = 3.0
def unequal(x):
    return populations(x, first=(1.0, ratio), second=(1.0, ratio))[1]


for x in (0.2, 0.7, 2.0):
    a, b = np.exp(-x), np.exp(-ratio*x)
    assert abs(unequal(x) - (a+b-2*a*b)) < 1e-12
assert abs(unequal(np.log(2)) - 0.5) < 1e-12
unequal_height = find_peak(unequal)[1]
assert unequal_height > 0.51

# While both ligands are present, a fraction of each one's loss rate is joint loss
joint_fraction = 0.1
def with_joint(x):
    single = 1-joint_fraction
    return populations(x, first=(single, single), joint=joint_fraction)[1]


for x in (0.2, 0.7, 2.0):
    s = np.exp(-x)
    assert abs(with_joint(x) - 2*(s-s**(2-joint_fraction))) < 1e-12
joint_height = find_peak(with_joint)[1]
assert joint_height < 0.49

# Back exchange
rho = 0.05
x_back, back_height = find_peak(lambda x: populations(x, back=rho)[1])
assert abs(back_height - 0.5) < 1e-10
assert abs(x_back - np.log(2/(1-rho))/(1+rho)) < 1e-6
back_final = populations(40.0, back=rho)[1]
assert abs(back_final - 2*rho/(1+rho)**2) < 1e-10
strong_back = 1.5
strong_height = max(populations(x, back=strong_back)[1]
                    for x in np.linspace(0, 20, 401))
assert abs(strong_height - 2*strong_back/(1+strong_back)**2) < 1e-9
assert strong_height < 0.49

# Gaussian spread of ln(k) between centres, shared within each centre
normal = np.linspace(-8, 8, 2001)
weight = np.exp(-normal**2/2)
weight /= weight.sum()


def spread_height(sigma):
    def mean_intermediate(x):
        s = np.exp(-x*np.exp(sigma*normal))
        return np.sum(weight*2*s*(1-s))
    return find_peak(mean_intermediate)


small = 0.02
small_drop = 0.5 - spread_height(small)[1]
assert abs(small_drop/(np.log(2)**2*small**2/2) - 1) < 0.01
spread_ev = 0.03
sigma_lnk = spread_ev / thermal_ev
x_spread, height_spread = spread_height(sigma_lnk)
assert height_spread < 0.49

# Random loss times in finite patches, observed at the predicted peak time
patch_nm = 10.0
centres = int(round(patch_nm**2/(2*ligand_area_nm2)))
rng = np.random.default_rng(7)
patches = 4000
loss_times = rng.exponential(1/k, size=(patches, centres, 2))
fractions = ((loss_times < t_peak).sum(axis=2) == 1).mean(axis=1)
patch_deviation = 0.5/np.sqrt(centres)
assert abs(fractions.mean()-0.5) < 5*patch_deviation/np.sqrt(patches)
assert abs(fractions.std()/patch_deviation - 1) < 0.06   # sampling error ~1%

print("INPUTS (rough typical values)")
print(f"water pressure = {pressure_torr:.2f} Torr")
print(f"temperature = {temperature:.0f} K")
print(f"water molecular mass = {mass_u:.3f} u")
print(f"area per ligand = {ligand_area_nm2:.2f} nm^2")
print(f"reaction probability per hit = {reaction_probability:.4f}")
print(f"pulse length = {pulse_ms:.0f} ms")
print("MAIN RESULT")
print(f"water flux = {flux_nm2_ms:.1f} per nm^2 per ms")
print(f"hits per ligand = {hits_per_ms:.2f} per ms")
print(f"rate per ligand k = {k:.5f} per ms")
print(f"time of maximum = {t_peak:.3f} ms")
print("P0, P1, P2 at maximum =", np.round(peak_populations, 5))
print(f"P1 >= {level:.2f} from {t_open:.2f} ms to {t_close:.2f} ms")
print(f"P1 after the pulse = {left_after_pulse:.5f}")
print(f"peak if both steps wrongly have equal rates = {slip_height:.4f}")
print("NEGLECTED EFFECTS (assumed sizes)")
print(f"thermal energy = {thermal_ev:.5f} eV")
for shift, kappa, h, t in coupled:
    print(f"second barrier shift {shift:+.2f} eV: kappa = {kappa:.4f}, "
          f"peak = {h:.4f} at {t:.2f} ms")
print(f"barrier spread = {spread_ev:.2f} eV, spread of ln k = {sigma_lnk:.4f}")
print(f"peak with barrier spread = {height_spread:.4f} at {x_spread/k:.2f} ms")
print(f"joint-loss fraction {joint_fraction:.2f}: peak = {joint_height:.4f}")
print(f"back-rate ratio {rho:.2f}: peak = {back_height:.4f} at {x_back/k:.2f} ms")
print(f"back-rate ratio {rho:.2f}: final P1 = {back_final:.4f}")
print(f"back-rate ratio {strong_back:.2f}: largest P1 = {strong_height:.4f}")
print(f"ligand rate ratio {ratio:.1f}: peak = {unequal_height:.4f}")
print(f"pressure rise time {rise_ms:.1f} ms: peak = {ramp_height:.4f} "
      f"at {t_ramp:.2f} ms")
print(f"patch side {patch_nm:.0f} nm: {centres} centres")
print(f"patch standard deviation, formula = {patch_deviation:.4f}")
print(f"patch mean and deviation, sampled = {fractions.mean():.4f}, "
      f"{fractions.std():.4f}")
print("all assertions hold")
```

Running it gives:

```
INPUTS (rough typical values)
water pressure = 0.10 Torr
temperature = 523 K
water molecular mass = 18.015 u
area per ligand = 0.20 nm^2
reaction probability per hit = 0.0010
pulse length = 100 ms
MAIN RESULT
water flux = 361.9 per nm^2 per ms
hits per ligand = 72.38 per ms
rate per ligand k = 0.07238 per ms
time of maximum = 9.577 ms
P0, P1, P2 at maximum = [0.25 0.5  0.25]
P1 >= 0.45 from 5.78 ms to 14.83 ms
P1 after the pulse = 0.00144
peak if both steps wrongly have equal rates = 0.3679
NEGLECTED EFFECTS (assumed sizes)
thermal energy = 0.04507 eV
second barrier shift +0.05 eV: kappa = 0.3298, peak = 0.7006 at 14.91 ms
second barrier shift -0.05 eV: kappa = 3.0326, peak = 0.2945 at 5.57 ms
barrier spread = 0.03 eV, spread of ln k = 0.6657
peak with barrier spread = 0.4199 at 8.32 ms
joint-loss fraction 0.10: peak = 0.4643
back-rate ratio 0.05: peak = 0.5000 at 9.80 ms
back-rate ratio 0.05: final P1 = 0.0907
back-rate ratio 1.50: largest P1 = 0.4800
ligand rate ratio 3.0: peak = 0.5680
pressure rise time 5.0 ms: peak = 0.5000 at 14.29 ms
patch side 10 nm: 250 centres
patch standard deviation, formula = 0.0316
patch mean and deviation, sampled = 0.4998, 0.0324
all assertions hold
```
